# Light curve and photon statistics of a nanolaser near unit beta: test program

```python
"""Nanolaser birth-death master equation: light curve and photon statistics.

State (N, n): N excitations, n photons in one cavity mode. Jumps and rates:
  pump               N -> N+1             P
  emission into mode (N,n) -> (N-1,n+1)   beta*gamma*N*(n+1)
  emission elsewhere N -> N-1             (1-beta)*gamma*N
  photon loss        n -> n-1             kappa*n
Symbols: xi = kappa/gamma, nbar = <n>, P0 = Prob(n=0),
g2 = <n(n-1)>/nbar^2. Rates are in units of kappa (kappa = 1).

Results under test:
  any beta:  beta*gamma*<N> = kappa*(1-P0)
             P/kappa = nbar + (1-beta)/beta*(1-P0)
             beta <= kappa*nbar/P <= 1
             g2 -> 2(kappa+gamma)/(kappa+(1+beta)gamma) for P -> 0
  beta = 1:  g2 - 1 = xi*(1-(1+nbar)*P0)/nbar^2
so the kink of the light curve vanishes for beta -> 1, while g2 falls from
near 2 (if xi >> 1) to 1 with the tail xi/nbar^2.
The stationary state is found numerically from the jump rates alone.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu


def solve_on_grid(beta, xi, pump, n_exc_max, n_ph_max, ref_exc, ref_ph):
    """Stationary p[N, n] on a finite grid; jumps leaving the grid are dropped."""
    width = n_ph_max + 1
    size = (n_exc_max + 1) * width
    exc, ph = np.divmod(np.arange(size), width)
    source = np.arange(size)
    jumps = [
        (exc < n_exc_max, width, np.full(size, float(pump))),
        ((exc > 0) & (ph < n_ph_max), 1 - width, beta * exc * (ph + 1) / xi),
        (exc > 0, -width, (1 - beta) * exc / xi),
        (ph > 0, -1, ph.astype(float)),
    ]
    rows, cols, vals = [], [], []
    for allowed, shift, rate in jumps:
        used = allowed & (rate > 0)
        rows.append(source[used] + shift)
        cols.append(source[used])
        vals.append(rate[used])
    rows, cols, vals = map(np.concatenate, (rows, cols, vals))
    outflow = np.bincount(cols, weights=vals, minlength=size)
    generator = (coo_matrix((vals, (rows, cols)), shape=(size, size))
                 - diags(outflow)).tocsc()
    # Fix the weight of one well-populated state, solve for all others.
    ref = ref_exc * width + ref_ph
    keep = np.delete(source, ref)
    rhs = -generator[:, [ref]].toarray().ravel()[keep]
    reduced = generator[:, keep].tocsr()[keep, :].tocsc()
    factor = splu(reduced, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                  options=dict(SymmetricMode=True))
    prob = np.ones(size)
    prob[keep] = factor.solve(rhs)
    return (prob / prob.sum()).reshape(n_exc_max + 1, width)


def stationary(beta, xi, pump):
    """Moments of the stationary state; the grid grows until edges are empty."""
    # Rough estimates serve only to choose the first grid.
    offset = pump - 1 / beta
    n_est = 2 * pump / (np.sqrt(offset**2 + 4 * pump) - offset)
    exc_est = xi / beta * n_est / (1 + n_est)
    spread = 1 / (1 + (1 + beta * n_est) * n_est / xi)
    sd_ph = np.sqrt(n_est + spread * n_est**2)
    sd_exc = np.sqrt(exc_est + xi / beta * n_est * spread)
    n_ph_max = int(n_est + (8 + 20 * spread) * sd_ph + 15)
    n_exc_max = int(exc_est + 7 * sd_exc + 15)
    for _ in range(8):
        prob = solve_on_grid(beta, xi, pump, n_exc_max, n_ph_max,
                             int(exc_est), int(n_est))
        ph = np.arange(n_ph_max + 1)
        exc = np.arange(n_exc_max + 1)
        p_ph, p_exc = prob.sum(axis=0), prob.sum(axis=1)
        nbar, exc_mean = p_ph @ ph, p_exc @ exc
        edge_ph = abs(p_ph[-1]) * n_ph_max**2 / nbar**2
        edge_exc = abs(p_exc[-1]) * n_exc_max / exc_mean
        if edge_ph < 1e-8 and edge_exc < 1e-8:
            break
        if edge_ph >= 1e-8:
            n_ph_max = int(1.3 * n_ph_max)
        if edge_exc >= 1e-8:
            n_exc_max = int(1.3 * n_exc_max)
    else:
        raise AssertionError("grid did not converge")
    g2 = p_ph @ (ph * (ph - 1.0)) / nbar**2
    cov = exc @ prob @ ph - nbar * exc_mean
    return dict(nbar=nbar, exc=exc_mean, p0=p_ph[0], g2=g2, cov=cov, p_ph=p_ph)


def g2_from_empty_probability(xi, nbar, p0):
    return 1 + xi * (1 - (1 + nbar) * p0) / nbar**2


def check_unit_beta(xi, s):
    """Exact relation, covariance and bounds that hold for beta = 1."""
    nbar, g2 = s["nbar"], s["g2"]
    assert abs(g2 - g2_from_empty_probability(xi, nbar, s["p0"])) < 1e-5
    assert abs(s["cov"] + nbar**2 * (g2 - 1)) < 1e-5 * (1 + nbar**2)
    assert g2 - 1 <= xi * min(1, 1 / nbar**2) + 1e-6
    assert g2 >= 2 * (1 + xi) / (2 + xi * (1 + nbar)) - 1e-6


XI = 20.0
BETAS = (0.1, 0.5, 1.0)
PUMPS = (0.1, 1.0, 3.0, 10.0, 30.0, 100.0)
print(f"kappa/gamma = {XI:.0f} (dimensionless); pump P in units of kappa")

# Weak-pump limit; the finite pump 1e-4 leaves a deviation well below 1e-3.
for beta in BETAS:
    limit = 2 * (XI + 1) / (XI + 1 + beta)
    weak = stationary(beta, XI, 1e-4)["g2"]
    assert abs(weak - limit) < 1e-3
    print(f"weak pump, beta={beta}: g2 solved {weak:.4f}, formula {limit:.4f}")

print("beta  P/kappa  nbar      kappa*nbar/P  P0         g2")
table = {}
for beta in BETAS:
    for pump in PUMPS:
        s = stationary(beta, XI, pump)
        table[beta, pump] = s
        filled = 1 - s["p0"]
        assert abs(beta * s["exc"] / XI - filled) < 1e-5
        light_curve = s["nbar"] + (1 - beta) / beta * filled
        assert abs(light_curve / pump - 1) < 1e-5
        efficiency = s["nbar"] / pump
        assert beta - 1e-6 <= efficiency <= 1 + 1e-6
        if beta == 1.0:
            check_unit_beta(XI, s)
        print(f"{beta:<5} {pump:<8} {s['nbar']:<9.4f} {efficiency:<13.4f} "
              f"{s['p0']:<10.3e} {s['g2']:.4f}")

steepest = {}
for beta in BETAS:
    log_n = np.log([table[beta, pump]["nbar"] for pump in PUMPS])
    steepest[beta] = np.max(np.diff(log_n) / np.diff(np.log(PUMPS)))
    print(f"steepest log-log slope in table, beta={beta}: {steepest[beta]:.3f}")
assert steepest[0.1] > 1.3 and steepest[0.1] > steepest[0.5] > steepest[1.0]
assert abs(steepest[1.0] - 1) < 1e-5

g2_unit = [table[1.0, pump]["g2"] for pump in PUMPS]
assert np.all(np.diff(g2_unit) < 0)
sample = table[1.0, 3.0]
print(f"beta=1, P=3 kappa: <N> = {sample['exc']:.4f}, P0 = {sample['p0']:.6f}")
print(f"  Cov(n,N) = {sample['cov']:.4f}, g2 from moments = {sample['g2']:.5f}")
from_p0 = g2_from_empty_probability(XI, sample["nbar"], sample["p0"])
print(f"  g2 from P0 = {from_p0:.5f}")
strong = table[1.0, 100.0]
tail = XI / strong["nbar"]**2
assert abs((strong["g2"] - 1) / tail - 1) < 1e-3
print(f"beta=1, P=100 kappa: g2-1 = {strong['g2'] - 1:.6f}, tail = {tail:.6f}")

crossings = {}
for target in (1.8, 1.5, 1.1, 1.01):
    root = brentq(lambda x: stationary(1.0, XI, np.exp(x))["g2"] - target,
                  np.log(0.02), np.log(100.0), xtol=1e-5)
    crossings[target] = np.exp(root)
    print(f"beta=1: g2 = {target} at P/kappa = nbar = {crossings[target]:.3f}")
print(f"pump ratio from g2=1.8 to 1.1: {crossings[1.1] / crossings[1.8]:.2f}")
print(f"pump ratio from g2=1.8 to 1.01: {crossings[1.01] / crossings[1.8]:.2f}")

# Thermal limit at fixed photon number when the cavity is much faster.
deficits = []
for xi in (5.0, 20.0, 80.0, 320.0):
    s = stationary(1.0, xi, 1.0)
    check_unit_beta(xi, s)
    deficits.append(2 - s["g2"])
    geometric = 0.5 ** (np.arange(len(s["p_ph"])) + 1.0)
    deviation = np.max(np.abs(s["p_ph"] - geometric))
    print(f"beta=1, nbar=1, xi={xi:.0f}: g2 = {s['g2']:.4f}, "
          f"max|p_n - thermal| = {deviation:.5f}")
assert np.all(np.diff(deficits) < 0) and deficits[-1] < 0.05
assert deviation < 0.01

# The fall happens where the photon number is of the order of sqrt(xi).
for xi in (5.0, 20.0, 80.0):
    s = stationary(1.0, xi, np.sqrt(xi))
    check_unit_beta(xi, s)
    assert 1.2 < s["g2"] < 1.9
    print(f"beta=1, nbar=sqrt(xi)={s['nbar']:.3f}, xi={xi:.0f}: g2 = {s['g2']:.4f}")

# Opposite regime: excitations decay much faster than photons leave.
xi_small = 0.02
for pump in (0.1, 2.0):
    s = stationary(1.0, xi_small, pump)
    check_unit_beta(xi_small, s)
    assert abs(s["g2"] - 1) < xi_small
    print(f"beta=1, xi={xi_small}, nbar={s['nbar']:.2f}: g2 = {s['g2']:.5f}")

print("all tests passed")
```

Running it gives:

```
kappa/gamma = 20 (dimensionless); pump P in units of kappa
weak pump, beta=0.1: g2 solved 1.9905, formula 1.9905
weak pump, beta=0.5: g2 solved 1.9535, formula 1.9535
weak pump, beta=1.0: g2 solved 1.9091, formula 1.9091
beta  P/kappa  nbar      kappa*nbar/P  P0         g2
0.1   0.1      0.0101    0.1009        9.900e-01  1.9903
0.1   1.0      0.1097    0.1097        9.011e-01  1.9873
0.1   3.0      0.4040    0.1347        7.116e-01  1.9763
0.1   10.0     3.0602    0.3060        2.289e-01  1.8121
0.1   30.0     21.0595   0.7020        6.617e-03  1.2849
0.1   100.0    91.0000   0.9100        3.252e-12  1.0230
0.5   0.1      0.0512    0.5122        9.512e-01  1.9480
0.5   1.0      0.6138    0.6138        6.138e-01  1.8818
0.5   3.0      2.2733    0.7578        2.733e-01  1.7048
0.5   10.0     9.0301    0.9030        3.015e-02  1.3180
0.5   30.0     29.0000   0.9667        9.664e-06  1.0471
0.5   100.0    99.0000   0.9900        6.762e-22  1.0041
1.0   0.1      0.1000    1.0000        9.087e-01  1.8938
1.0   1.0      1.0000    1.0000        4.810e-01  1.7591
1.0   3.0      3.0000    1.0000        1.897e-01  1.5364
1.0   10.0     10.0000   1.0000        1.092e-02  1.1760
1.0   30.0     30.0000   1.0000        3.545e-07  1.0222
1.0   100.0    100.0000  1.0000        2.447e-26  1.0020
steepest log-log slope in table, beta=0.1: 1.756
steepest log-log slope in table, beta=0.5: 1.192
steepest log-log slope in table, beta=1.0: 1.000
beta=1, P=3 kappa: <N> = 16.2069, P0 = 0.189657
  Cov(n,N) = -4.8274, g2 from moments = 1.53638
  g2 from P0 = 1.53638
beta=1, P=100 kappa: g2-1 = 0.002000, tail = 0.002000
beta=1: g2 = 1.8 at P/kappa = nbar = 0.714
beta=1: g2 = 1.5 at P/kappa = nbar = 3.427
beta=1: g2 = 1.1 at P/kappa = nbar = 13.952
beta=1: g2 = 1.01 at P/kappa = nbar = 44.721
pump ratio from g2=1.8 to 1.1: 19.54
pump ratio from g2=1.8 to 1.01: 62.63
beta=1, nbar=1, xi=5: g2 = 1.4848, max|p_n - thermal| = 0.04848
beta=1, nbar=1, xi=20: g2 = 1.7591, max|p_n - thermal| = 0.01898
beta=1, nbar=1, xi=80: g2 = 1.9168, max|p_n - thermal| = 0.00573
beta=1, nbar=1, xi=320: g2 = 1.9763, max|p_n - thermal| = 0.00153
beta=1, nbar=sqrt(xi)=2.236, xi=5: g2 = 1.3247
beta=1, nbar=sqrt(xi)=4.472, xi=20: g2 = 1.4221
beta=1, nbar=sqrt(xi)=8.944, xi=80: g2 = 1.4935
beta=1, xi=0.02, nbar=0.10: g2 = 1.00926
beta=1, xi=0.02, nbar=2.00: g2 = 1.00294
all tests passed
```
